# Quantum capacitance oscillations of Gaussian-broadened Landau levels at zero temperature: a numerical check

```python
# Result under test: the quantum capacitance of a two-dimensional electron gas
# with Gaussian Landau levels at zero temperature is
#   Cq = C0 * [1 + 2 sum_s (-1)^s q^(s^2) cos(2 pi s mu/w)] - C0 * tail,
#   q = exp(-2 pi^2 G^2/w^2),  C0 = e^2 g m/(2 pi hbar^2).
# mu: chemical potential from the zero-field subband edge; w: Landau spacing;
# G: standard deviation of a level; g: spin times valley degeneracy.
# The tail belongs to fictitious levels at negative energy.
# In series with a geometric capacitance Cg: 1/C = 1/Cg + 1/Cq.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal, expm
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import ndtr, eval_laguerre

e, hbar, me, eps0 = sc.e, sc.hbar, sc.m_e, sc.epsilon_0
meV = 1e-3 * e


def level_sum(mu, w, G):
    """Density of states over its zero-field value, by explicit level sum."""
    mu = np.asarray(mu, dtype=float)
    top = int((np.max(mu) + 14 * G) / w) + 3
    centres = (np.arange(top) + 0.5) * w
    z = (mu[..., None] - centres) / G
    return w / (np.sqrt(2 * np.pi) * G) * np.exp(-z**2 / 2).sum(axis=-1)


def filling_sum(mu, w, G):
    """Electron density over the degeneracy of one level, by explicit sum."""
    mu = np.asarray(mu, dtype=float)
    top = int((np.max(mu) + 14 * G) / w) + 3
    centres = (np.arange(top) + 0.5) * w
    return ndtr((mu[..., None] - centres) / G).sum(axis=-1)


S = np.arange(1, 41)


def harmonic_weights(w, G):
    return (-1.0)**S * np.exp(-2 * np.pi**2 * S**2 * G**2 / w**2)


def series(mu, w, G):
    return 1 + 2 * np.sum(harmonic_weights(w, G) * np.cos(2*np.pi*S*mu/w))


def filling_series(mu, w, G):
    return mu/w + np.sum(harmonic_weights(w, G)
                         * np.sin(2*np.pi*S*mu/w) / S) / np.pi


def tail(mu, w, G):
    z = (mu + (np.arange(60) + 0.5) * w) / G
    return w / (np.sqrt(2*np.pi) * G) * np.exp(-z**2 / 2).sum()


def tail_bound(mu, w, G):
    a = mu + w / 2
    return (w / (np.sqrt(2*np.pi)*G) * np.exp(-a**2/(2*G**2))
            / (1 - np.exp(-a*w/G**2)))


# Series, density and tail, including cases where the tail is large
for G in (0.12, 0.22, 0.5, 0.8):
    for mu in (0.05, 0.3, 1.17, 3.5, 4.9):
        t = tail(mu, 1.0, G)
        assert abs(level_sum(mu, 1.0, G) - series(mu, 1.0, G) + t) < 1e-11
        assert t <= tail_bound(mu, 1.0, G) * (1 + 1e-12)
        density_tail = ndtr(-(mu + np.arange(60) + 0.5) / G).sum()
        assert abs(filling_sum(mu, 1.0, G) - filling_series(mu, 1.0, G)
                   - density_tail) < 1e-11
        d = 1e-4
        slope = (filling_sum(mu+d, 1.0, G) - filling_sum(mu-d, 1.0, G))/(2*d)
        # central difference error is of order d^2/G^3
        assert abs(slope - series(mu, 1.0, G) + t) < 1e-5

# Product form, tested through ratios of explicit sums
for G in (0.15, 0.3):
    q = np.exp(-2*np.pi**2*G**2)
    k = np.arange(1, 200)

    def product(mu):
        return np.prod(1 - 2*q**(2*k-1)*np.cos(2*np.pi*mu) + q**(4*k-2))
    for mu in (5.1, 5.27, 5.44):
        direct = level_sum(mu, 1.0, G) / level_sum(5.5, 1.0, G)
        assert abs(direct - product(mu)/product(5.5)) < 1e-10

# Square lattice, hopping 1, one flux quantum per L plaquettes, periodic
L = 30
H = np.zeros((L*L, L*L), dtype=complex)
for x in range(L):
    for y in range(L):
        i = x*L + y
        jx, jy = ((x+1) % L)*L + y, x*L + (y+1) % L
        H[i, i] = 4
        H[jx, i] -= 1
        H[i, jx] -= 1
        phase = np.exp(2j*np.pi*x/L)
        H[jy, i] -= phase
        H[i, jy] -= np.conj(phase)
lattice_E, lattice_v = eigh(H, subset_by_index=[0, 2*L])
lattice_w = 4*np.pi/L
E0, E1 = lattice_E[:L], lattice_E[L:2*L]
assert np.ptp(E0) < 1e-3*lattice_w and E1[0] - E0[-1] > 0.9*lattice_w
# lattice corrections are of relative order 1/L
assert abs(E0.mean()/(lattice_w/2) - 1) < 0.04
assert abs((E1.mean() - E0.mean())/lattice_w - 1) < 0.07
# White-noise disorder of unit variance: second moment of projected levels
rng = np.random.default_rng(7)
golden_rule_rate = 2*np.pi/(4*np.pi)
predicted = lattice_w*golden_rule_rate/(2*np.pi)
moments = np.zeros(2)
draws = 60
for _ in range(draws):
    V = rng.normal(size=L*L)
    for lev in (0, 1):
        v = lattice_v[:, lev*L:(lev+1)*L]
        M = v.conj().T @ (V[:, None]*v)
        moments[lev] += np.sum(np.abs(M)**2)/L/draws
assert np.all(np.abs(moments/predicted - 1) < 0.05)  # sampling error

# Device example: rough typical values for an InGaAs quantum-well capacitor
mass_ratio, g, B, G = 0.05, 2, 6.0, 3*meV
density, t_ox, k_ox = 1e16, 10e-9, 9.0
m = mass_ratio*me
w = hbar*e*B/m
NL = g*e*B/(2*np.pi*hbar)
D0 = g*m/(2*np.pi*hbar**2)
C0, Cg = e**2*D0, k_ox*eps0/t_ox


def in_series(cq, cg=Cg):
    return 1/(1/cg + 1/cq)


def mu_at_density(n, field):
    ww = hbar*e*field/m
    nl = g*e*field/(2*np.pi*hbar)
    return brentq(lambda u: filling_sum(u*ww, ww, G) - n/nl, 0.01, 30)*ww


mu = mu_at_density(density, B)
Cq = C0*series(mu, w, G)
mu_peak, mu_min = 3.5*w, 3.0*w
Cq_peak, Cq_min = C0*series(mu_peak, w, G), C0*series(mu_min, w, G)

# Half filling at fixed density for several fields
for N in range(2, 7):
    field = density*2*np.pi*hbar/(g*e*(N+0.5))
    assert abs(mu_at_density(density, field)/(hbar*e*field/m) - N-0.5) < 1e-6

# Capacitance from the definition: solve for charge at given gate voltage


def charge_at_voltage(V):
    u = brentq(lambda x: x*w/e + e*NL*filling_sum(x*w, w, G)/Cg - V, 0.01, 30)
    return e*NL*filling_sum(u*w, w, G)


for u in (mu, mu_peak, mu_min):
    V = u/e + e*NL*filling_sum(u, w, G)/Cg
    dV = 1e-5
    C_def = (charge_at_voltage(V+dV) - charge_at_voltage(V-dV))/(2*dV)
    assert abs(C_def/in_series(C0*series(u, w, G)) - 1) < 1e-4

# Extrema and period of the numerically differentiated gate response
grid = np.linspace(1.8, 5.2, 4001)*w
n_grid = NL*filling_sum(grid, w, G)
V_grid = grid/e + e*n_grid/Cg
C_grid = e*np.gradient(n_grid, V_grid)
mid = C_grid[1:-1]
peaks = np.where((mid > C_grid[:-2]) & (mid >= C_grid[2:]))[0] + 1
dips = np.where((mid < C_grid[:-2]) & (mid <= C_grid[2:]))[0] + 1
period = w/e + e*NL/Cg
assert len(peaks) == 3 and len(dips) == 4
assert np.allclose(grid[peaks]/w, [2.5, 3.5, 4.5], atol=2e-3)
assert np.allclose(grid[dips]/w, [2, 3, 4, 5], atol=2e-3)
assert np.allclose(np.diff(V_grid[peaks]), period, rtol=5e-3)

# Neglected effects, with rough typical auxiliary parameters
T, g_spin, well, k_well = 4.0, 4.0, 8e-9, 13.9
traps, alpha, mobility = 1e16, 1.2, 0.6
kT = sc.k*T
u = np.linspace(-30, 30, 6001)
thermal_weight = 1/(4*np.cosh(u/2)**2)
zeeman = g_spin*sc.physical_constants['Bohr magneton'][0]*B


def warm(mu0):
    f = level_sum(mu0 + kT*u, w, G)*thermal_weight
    return C0*np.sum((f[1:] + f[:-1])/2)*(u[1] - u[0])


def spin_split(mu0):
    return C0*np.mean(level_sum(np.array([mu0-zeeman/2, mu0+zeeman/2]), w, G))


def subband_edge(n):
    """Self-consistent lowest level in eV; all field enters from the gate."""
    M = 400
    h = well/(M+1)
    z = np.linspace(0, well, M+2)
    hop = hbar**2/(2*m*h*h)/e
    U = np.zeros(M+2)
    for _ in range(60):
        val, vec = eigh_tridiagonal(2*hop + U[1:-1], -hop*np.ones(M-1),
                                    select='i', select_range=(0, 0))
        rho = np.r_[0, vec[:, 0]**2, 0]/h
        behind = 1 - cumulative_trapezoid(rho, z, initial=0)
        new = e*n/(k_well*eps0)*cumulative_trapezoid(behind, z, initial=0)
        U = 0.4*U + 0.6*new
    return val[0]


def charge_offset(n):
    d = 0.02*n
    return (subband_edge(n+d)-subband_edge(n-d))/(2*d)*k_well*eps0/e


offset_formula = well*(1/3 + 5/(8*np.pi**2))
assert abs(charge_offset(1e13)/offset_formula - 1) < 5e-3
offset = charge_offset(density)
Cg_thick = 1/(1/Cg + offset/(k_well*eps0))

# Form factor of level 3, by matrix exponentiation, then the exchange lowering
# of an electron in the full level, for a sheet of zero thickness. The screened
# value is rough: it uses the long-wavelength form at every wave number and
# leaves out transitions to other levels.
a = np.diag(np.sqrt(np.arange(1, 90)), 1)
for y in (0.7, 1.3, 2.4):
    exact = expm(1j*y*(a + a.T)/np.sqrt(2))[3, 3].real
    assert abs(exact - np.exp(-y*y/4)*eval_laguerre(3, y*y/2)) < 1e-9
length = np.sqrt(hbar/(e*B))
coulomb = e**2/(4*np.pi*k_well*eps0*length)
screen = Cq_peak/(2*k_well*eps0)*length


def exchange(ys):
    def f(y):
        ratio = 1.0 if ys == 0 else y/(y+ys)
        return ratio*np.exp(-y*y/2)*eval_laguerre(3, y*y/2)**2
    return coulomb*quad(f, 0, 12, limit=200)[0]


X_bare, X_screened = exchange(0), exchange(screen)
tau = m*mobility/e
G_mobility = np.sqrt(w*hbar/tau/(2*np.pi))
subband_gap = 3*np.pi**2*hbar**2/(2*m*well**2)
barrier, ox_mass = 2.5, 0.25
tunnel = np.exp(-2*t_ox*np.sqrt(2*ox_mass*me*barrier*e)/hbar)
freq, side = 1e3, 100e-6
sheet_need = 2*np.pi*freq*in_series(Cq_min)*side**2
q = np.exp(-2*np.pi**2*G**2/w**2)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


def pair(label, first, second, unit):
    print(f"{label}: {first:.4g}, {second:.4g} {unit}")


cap, uF = 100, "uF/cm2"
pair("mass ratio, degeneracy g", mass_ratio, g, "")
pair("field B, width G", B, G/meV, "T, meV")
pair("oxide thickness, permittivity", t_ox*1e9, k_ox, "nm, relative")
show("electron density", density/1e4, "cm^-2")
show("Landau spacing w", w/meV, "meV")
show("level degeneracy NL", NL/1e4, "cm^-2")
show("zero-field D0", D0*e/1e4, "eV^-1 cm^-2")
show("filling n/NL", density/NL)
show("damping factor q", q)
show("second factor q^4", q**4)
show("zero-field mu", density/D0/meV, "meV")
show("mu at given density", mu/meV, "meV")
show("relative tail bound there", tail_bound(mu, w, G))
show("oxide capacitance", Cg*cap, uF)
show("zero-field Cq", C0*cap, uF)
show("zero-field total C", in_series(C0)*cap, uF)
pair("given density: Cq, total C", Cq*cap, in_series(Cq)*cap, uF)
pair("centre, midgap mu", mu_peak/meV, mu_min/meV, "meV")
pair("centre, midgap density", 3.5*NL/1e4, 3*NL/1e4, "cm^-2")
pair("centre, midgap Cq", Cq_peak*cap, Cq_min*cap, uF)
pair("one harmonic: Cq", C0*(1+2*q)*cap, C0*(1-2*q)*cap, uF)
pair("centre, midgap total C", in_series(Cq_peak)*cap,
     in_series(Cq_min)*cap, uF)
show("gate period", period*1e3, "mV")
pair("period parts: level, oxide", w/e*1e3, e*NL/Cg*1e3, "mV")
show("1/B filling period", g*e/(2*np.pi*hbar*density), "1/T")
print("Neglected effects (pairs: centre, midgap):")
pair("temperature, kT", T, kT/meV, "K, meV")
pair("warm Cq", warm(mu_peak)*cap, warm(mu_min)*cap, uF)
pair("g-factor size, Zeeman gap", g_spin, zeeman/meV, "1, meV")
pair("spin-split Cq", spin_split(mu_peak)*cap, spin_split(mu_min)*cap, uF)
pair("well width, permittivity", well*1e9, k_well, "nm, relative")
pair("charge offset: frozen, relaxed", offset_formula*1e9, offset*1e9, "nm")
pair("total C with thickness", in_series(Cq_peak, Cg_thick)*cap,
     in_series(Cq_min, Cg_thick)*cap, uF)
show("trap density", traps/1e4, "eV^-1 cm^-2")
show("trap capacitance", e*traps*cap, uF)
pair("total C with traps", in_series(Cq_peak+e*traps)*cap,
     in_series(Cq_min+e*traps)*cap, uF)
show("nonparabolicity alpha", alpha, "1/eV")
show("spacing factor, level 3, no confinement", 1/np.sqrt(1+4*alpha*mu_peak/e))
show("second subband above first, parabolic hard wall", subband_gap/meV, "meV")
show("mobility", mobility*1e4, "cm2/Vs")
show("width from short-range disorder", G_mobility/meV, "meV")
show("Coulomb energy at magnetic length", coulomb/meV, "meV")
pair("exchange: bare, screened", X_bare/meV, X_screened/meV, "meV")
pair("exchange times peak density", X_bare/(np.sqrt(2*np.pi)*G),
     X_screened/(np.sqrt(2*np.pi)*G), "(bare, screened)")
show("oxide field", e*density/(k_ox*eps0)/1e8, "MV/cm")
pair("barrier, oxide mass ratio", barrier, ox_mass, "eV, 1")
show("oxide tunnelling factor", tunnel)
pair("test frequency, channel side", freq/1e3, side*1e6, "kHz, um")
show("sheet conductance to exceed", sheet_need, "S")
print("every check passed")
```

Printed output:

```
mass ratio, degeneracy g: 0.05, 2 
field B, width G: 6, 3 T, meV
oxide thickness, permittivity: 10, 9 nm, relative
electron density: 1e+12 cm^-2
Landau spacing w: 13.89 meV
level degeneracy NL: 2.902e+11 cm^-2
zero-field D0: 2.089e+13 eV^-1 cm^-2
filling n/NL: 3.446
damping factor q: 0.3983
second factor q^4: 0.02517
zero-field mu: 47.88 meV
mu at given density: 48.22 meV
relative tail bound there: 6.994e-74
oxide capacitance: 0.7969 uF/cm2
zero-field Cq: 3.346 uF/cm2
zero-field total C: 0.6436 uF/cm2
given density: Cq, total C: 6.127, 0.7052 uF/cm2
centre, midgap mu: 48.62, 41.68 meV
centre, midgap density: 1.016e+12, 8.705e+11 cm^-2
centre, midgap Cq: 6.182, 0.8474 uF/cm2
one harmonic: Cq: 6.012, 0.6806 uF/cm2
centre, midgap total C: 0.7059, 0.4107 uF/cm2
gate period: 72.23 mV
period parts: level, oxide: 13.89, 58.34 mV
1/B filling period: 0.04836 1/T
Neglected effects (pairs: centre, midgap):
temperature, kT: 4, 0.3447 K, meV
warm Cq: 6.054, 0.9273 uF/cm2
g-factor size, Zeeman gap: 4, 1.389 1, meV
spin-split Cq: 6.019, 0.9464 uF/cm2
well width, permittivity: 8, 13.9 nm, relative
charge offset: frozen, relaxed: 3.173, 3.056 nm
total C with thickness: 0.6006, 0.3727 uF/cm2
trap density: 1e+12 eV^-1 cm^-2
trap capacitance: 0.1602 uF/cm2
total C with traps: 0.7079, 0.445 uF/cm2
nonparabolicity alpha: 1.2 1/eV
spacing factor, level 3, no confinement: 0.9004
second subband above first, parabolic hard wall: 352.5 meV
mobility: 6000 cm2/Vs
width from short-range disorder: 2.921 meV
Coulomb energy at magnetic length: 9.891 meV
exchange: bare, screened: 7.118, 1.82 meV
exchange times peak density: 0.9466, 0.242 (bare, screened)
oxide field: 0.2011 MV/cm
barrier, oxide mass ratio: 2.5, 0.25 eV, 1
oxide tunnelling factor: 6.611e-36
test frequency, channel side: 1, 100 kHz, um
sheet conductance to exceed: 2.58e-07 S
every check passed
```
